\section*{Composition-dependent diffusivity from one diffusion-couple profile by the Boltzmann–Matano method}

\section{A profile that can be inverted by hand}

Two solids are joined at the plane $x=0$. A component has atomic fraction $c=1$ on the left and $c=0$ on the right. Suppose that after annealing for a time $t$ the profile is a straight ramp,
\begin{equation}
c=\frac12\left(1-\frac{x}{L}\right),\qquad -L<x<L,\qquad L=a\sqrt t ,
\end{equation}
with flat plateaus outside and $a$ a constant. Which diffusivity produces it?

The amount of the component to the right of a fixed depth $x$ is the area of a triangle with base $L-x$ and height $c$:
\begin{equation}
M=\frac{c\,(L-x)}{2}=\frac{(L-x)^2}{4L}.
\end{equation}
Whatever is gained there has crossed $x$, so the flux to the right is $J=\partial M/\partial t$ at fixed $x$. Since $L\propto\sqrt t$, $dL/dt=L/(2t)$, and
\begin{align}
J&=\frac{2L(L-x)-(L-x)^2}{4L^2}\,\frac{L}{2t}
=\frac{(L-x)(L+x)}{8Lt}\nonumber\\
&=\frac{(2Lc)\,[2L(1-c)]}{8Lt}=\frac{L\,c(1-c)}{2t}.
\end{align}
The second line uses $L-x=2Lc$ and $L+x=2L(1-c)$. Fick's law says $J=-D\,\partial c/\partial x=D/(2L)$, because the slope is $-1/(2L)$. Hence
\begin{equation}
D(c)=\frac{L^2}{t}\,c(1-c)=a^2c(1-c).
\end{equation}
The diffusivity vanishes at both ends, which is why the ramp can have sharp corners: no flux leaks past them.

The flux has a second reading. On the ramp $x=L(1-2c)$, so
\begin{equation}
\int_0^{c}x\,dc'=L(c-c^2)=L\,c(1-c),\qquad\text{hence}\qquad J=\frac1{2t}\int_0^c x\,dc'.
\end{equation}
The flux follows from integrating position over concentration, and the diffusivity from dividing by the gradient. With five data points this is a short sum. At $x=L,\,L/2,\,0,\,-L/2,\,-L$ the fractions are $0,\frac14,\frac12,\frac34,1$. Each strip contributes its mean position times $\frac14$: $\frac{3L}{16},\frac{L}{16},-\frac{L}{16},-\frac{3L}{16}$. The running totals are $\frac{3L}{16},\frac{L}{4},\frac{3L}{16},0$. At $c=\frac14$ this gives
\begin{equation}
D=\frac{1}{2t}\,(2L)\,\frac{3L}{16}=\frac{3L^2}{16t},
\end{equation}
in agreement with $L^2c(1-c)/t$. The last total is zero because $x$ was measured from the correct origin. If the depth scale had another zero, demanding a vanishing total would locate that origin.

\section{The general statement}

Let $c$ fall monotonically from $c_L$ on the left to $c_R$ on the right. Assume that the couple began as a sharp step, that the temperature was constant, that $D$ depends on $c$ alone, that the volume per atom is constant, and that diffusion has not reached either end. Here $D$ is the interdiffusivity, the single coefficient that describes the mixing of the two components. It obeys
\begin{equation}
\frac{\partial c}{\partial t}=\frac{\partial}{\partial x}\left(D(c)\frac{\partial c}{\partial x}\right).
\label{eq:fick}
\end{equation}

Put the origin at the initial interface for the moment. Replacing $x$ by $bx$ and $t$ by $b^2t$ multiplies both sides of (\ref{eq:fick}) by the same factor and leaves the initial step unchanged. The solution is unique, so $c(bx,b^2t)=c(x,t)$. Choosing $b=1/\sqrt t$ shows that $c$ depends only on $\lambda=x/\sqrt t$. Then
\begin{equation}
\frac{\partial c}{\partial t}=-\frac{\lambda}{2t}\frac{dc}{d\lambda},\qquad
\frac{\partial c}{\partial x}=\frac1{\sqrt t}\frac{dc}{d\lambda}.
\end{equation}
Inserting these and multiplying by $t$ gives
\begin{equation}
-\frac{\lambda}{2}\frac{dc}{d\lambda}=\frac{d}{d\lambda}\left(D\frac{dc}{d\lambda}\right).
\end{equation}
Integrate from the right plateau, where the flux is zero, to the point where $c=c^*$. On the left side $(dc/d\lambda)\,d\lambda=dc$, so
\begin{equation}
-\frac12\int_{c_R}^{c^*}\lambda\,dc=D(c^*)\left.\frac{dc}{d\lambda}\right|_{c^*}.
\label{eq:first}
\end{equation}
The flux also vanishes on the left plateau, so the integral up to $c_L$ must be zero. This condition identifies the origin on a depth scale with an arbitrary zero. Call it the Matano plane $x_M$ and write $\lambda=(x-x_M)/\sqrt t$. The integral in (\ref{eq:first}) brings a factor $1/\sqrt t$, and dividing by $dc/d\lambda=\sqrt t\,dc/dx$ brings another:
\begin{equation}
\boxed{D(c^*)=-\frac{1}{2t}\left.\frac{dx}{dc}\right|_{c^*} I(c^*),\quad
I(c^*)=\int_{c_R}^{c^*}(x-x_M)\,dc,\quad I(c_L)=0.}
\label{eq:bm}
\end{equation}
The slope is negative and $I$ is positive between the end compositions, so $D>0$. Where the profile joins a plateau smoothly, both $I$ and the gradient tend to zero, and measured data give no useful value there.

\section{A form suited to measured data}

Data come as $c$ at given depths. Let $x^*$ be the depth where $c=c^*$. Changing variable and integrating by parts,
\begin{align}
I(c^*)&=-\int_{x^*}^{\infty}(x-x_M)\frac{dc}{dx}\,dx\nonumber\\
&=-\Big[(x-x_M)(c-c_R)\Big]_{x^*}^{\infty}+\int_{x^*}^{\infty}(c-c_R)\,dx\nonumber\\
&=(x^*-x_M)(c^*-c_R)+\int_{x^*}^{\infty}(c-c_R)\,dx .
\label{eq:parts}
\end{align}
The minus sign in the first line comes from reversing the limits, since $c=c_R$ lies at large $x$. For a depth $x_0$ on the left plateau, $c^*=c_L$ and $I=0$, so
\begin{equation}
x_M=x_0+\frac{1}{c_L-c_R}\int_{x_0}^{\infty}(c-c_R)\,dx .
\label{eq:plane}
\end{equation}
The integral is the excess amount beyond $x_0$, which diffusion does not change. Before the anneal it was $(c_L-c_R)$ times the distance from $x_0$ to the interface. The Matano plane is therefore the original interface, under the assumptions above.

The procedure is:
\begin{enumerate}
\item Average the plateaus to obtain $c_L$ and $c_R$, and find $x_M$ from (\ref{eq:plane}).
\item Sum $c-c_R$ from the right to obtain the tail integral at every depth.
\item For each chosen $c^*$, select the depths where $c$ lies roughly within $\pm h$ of $c^*$. Sorting the data by value first makes these limits unique despite noise.
\item Fit a cubic $c(x)$ in that window. Read from it the crossing $x^*$ and the slope.
\item Evaluate (\ref{eq:parts}) and then (\ref{eq:bm}).
\end{enumerate}

\section{Two curved profiles with known answers}

For constant $D$ the step spreads into $c=\frac12\,\mathrm{erfc}(x/\sqrt{4Dt})$, with slope
\begin{equation}
\frac{dc}{dx}=-\frac{1}{\sqrt{4\pi Dt}}\,e^{-x^2/4Dt}.
\end{equation}
Because $\int_{x^*}^{\infty}x\,e^{-x^2/4Dt}dx=2Dt\,e^{-x^{*2}/4Dt}$, the integral is $I=-2Dt\,(dc/dx)|_{x^*}$. Equation (\ref{eq:bm}) then returns $D$ at every composition, as it must.

The second profile is logistic, $c=1/(1+e^{x/\sqrt t})$, with $x$ and $t$ dimensionless. Inverting it,
\begin{equation}
x=\sqrt t\,\ln\frac{1-c}{c},\qquad \frac{dx}{dc}=-\frac{\sqrt t}{c(1-c)}.
\end{equation}
By symmetry $x_M=0$. The function $H(c)=-c\ln c-(1-c)\ln(1-c)$ vanishes at $c=0$ and has derivative $\ln[(1-c)/c]$, so $I=\sqrt t\,H(c)$ and
\begin{equation}
D(c)=\frac{H(c)}{2c(1-c)} .
\end{equation}
At $c=\frac12$ this is $2\ln2=1.3863$; the numerical procedure gives 1.3864. At $c=0.1$ the two values are 1.8060 and 1.8061. As $c\to0$, $H\approx c(1-\ln c)$ and $D\approx(1-\ln c)/2$, which grows without limit. This slow divergence sustains an exponential tail, longer than the Gaussian tail of constant $D$.

The logistic case also carries a warning. It was written down without any physics, yet the inversion supplied a diffusivity. A smooth monotone profile yields some $D(c)$ whether or not the assumptions hold. A check on the time scaling needs a second anneal time: the profiles must coincide when plotted against $(x-x_M)/\sqrt t$, and both must return the same $D(c)$. This agreement is necessary but not sufficient. A volume per atom that varies with $c$ alone preserves the scaling, yet it shifts the $D$ obtained at both times.

\section{A synthetic silicon--germanium couple}

Take 500 nm of relaxed Si$_{0.5}$Ge$_{0.5}$ on 200 nm of Si, annealed for $t=14400$ s at 1273 K. Here $c$ is the Ge fraction and $x$ the depth from the surface. The input law is $D=D_0e^{6c}$ with $D_0=1.00\times10^{-16}$ cm$^2$/s, so $D$ rises to $20.09\times10^{-16}$ cm$^2$/s at $c=0.5$. The profile comes from direct integration of (\ref{eq:fick}) on 0.5 nm cells, which makes no use of the inversion.

The diffusion length $\sqrt{Dt}$ is 12.0 nm at the Si end and 53.8 nm at the SiGe end. The end compositions change by less than $10^{-11}$, so the layers act as infinite. Profiles at $t/4$ and $t$ differ by up to 0.158 in $c$ at equal depth, but by at most $5.0\times10^{-5}$ after scaling distance by $\sqrt t$. Without noise and with $h=0.02$, the plane is found at 500.000 nm and $D$ is recovered within 0.09\% at the five compositions below. With $h=0.04$ the fit itself errs by about $+1\%$ at $c=0.05$ and $-1\%$ at $c=0.45$.

For a measurement-like profile, the data are averaged into 1 nm bins and given Gaussian noise of standard deviation 0.002 in $c$. With $h=0.04$, one such profile gives a plane at 500.00 nm and the following values, with $D$ in $10^{-16}$ cm$^2$/s:
\begin{center}
\begin{tabular}{cccccc}
$c^*$ & $x^*$ (nm) & $-dc/dx$ (nm$^{-1}$) & $I$ (nm) & $D$ & input $D$\\
0.05 & 539.86 & 0.005838 & 2.313 & 1.38 & 1.35\\
0.15 & 526.75 & 0.008273 & 5.612 & 2.36 & 2.46\\
0.25 & 512.59 & 0.005325 & 7.613 & 4.96 & 4.48\\
0.35 & 490.11 & 0.003508 & 7.844 & 7.76 & 8.17\\
0.45 & 440.58 & 0.001161 & 4.816 & 14.40 & 14.88
\end{tabular}
\end{center}
At $c^*=0.25$ the arithmetic is
\begin{equation}
D=\frac{7.613\ \text{nm}}{2(14400\ \text{s})(0.005325\ \text{nm}^{-1})}=0.0496\ \text{nm}^2/\text{s}=4.96\times10^{-16}\ \text{cm}^2/\text{s},
\end{equation}
since 1 nm$^2$ is $10^{-14}$ cm$^2$. This is 11\% above the input. Over 200 independent noise draws the scatter at this composition is 5.6\% of the input value and the mean bias is $-1.3\%$, so this draw lies about two standard deviations from the mean. Across the five compositions the scatter runs from 2.5\% to 6.7\%, and the bias stays within 1.3\%. With 200 draws each bias carries a standard error of 0.2\% to 0.5\%. The bias of about 1\% at the two outer compositions comes from the window and is present without noise.

\section{What controls the error}

\subsection{The fitting window}

For $N$ evenly spaced points across a width $w$, the variance of a fitted slope scales as $1/(Nw^2)$. At fixed bin size $N\propto w$, so the standard deviation scales as $w^{-3/2}$. Halving $h$ roughly halves $w$ and should multiply the scatter by about 2.8. At $c=0.35$ the scatter rises from 4.0\% to 14.2\%, a factor of 3.5. The rule gives only the rough size. The two windows hold about 25 and 12 points, which raises the expected factor to about 3.0, and the small number of points adds only about 2\%. The rest is mostly sampling: sets of 200 draws give ratios that scatter by about 0.25 around a long-run value near 3.1. A wider window reduces scatter until the cubic no longer follows the profile, and then bias takes over.

\subsection{The Matano plane}

If the plane is placed at $x_M+\delta$, (\ref{eq:bm}) gives
\begin{equation}
\frac{\Delta D}{D}=\frac{\Delta I}{I}=-\frac{\delta\,(c^*-c_R)}{I(c^*)} .
\end{equation}
For $\delta=2$ nm on the noise-free profile, $D$ changes by $-4.3\%$ at $c=0.05$ and by $-18.4\%$ at $c=0.45$. The table shows why the second is larger. At $c=0.45$ the first term of (\ref{eq:parts}) is about $-59.4\times0.45=-26.7$ nm, the tail integral is about 31.5 nm, and only 4.8 nm survives.

There is a remedy when the plane comes from a marker instead of from (\ref{eq:plane}). Since the full integral should vanish, $I$ may also be computed from the left as $-\int_{c^*}^{c_L}(x-x_M)\,dc$. A plane error then changes it by $+\delta(c_L-c^*)$, which is small near $c_L$. The two versions differ by $\delta(c_L-c_R)$, so their disagreement measures the plane error itself. An inert marker needs this check: when the two components diffuse at different rates it drifts from the Matano plane as $\sqrt t$ (the Kirkendall effect), and the resulting relative error in $D$ does not fade with time.

\subsection{Depth resolution}

Suppose the instrument blurs the profile with a Gaussian of standard deviation $\sigma$. For constant $D$ the true profile is a step blurred with variance $2Dt$. Variances of successive Gaussian blurs add, so the apparent diffusivity satisfies $2D_{\rm app}t=2Dt+\sigma^2$, or
\begin{equation}
D_{\rm app}=D+\frac{\sigma^2}{2t}.
\end{equation}
A test with $\sigma=5$ nm and $D=2.0\times10^{-16}$ cm$^2$/s finds an increase of $0.0868\times10^{-16}$ cm$^2$/s, equal to the prediction to the digits given.

With the composition-dependent law and $\sigma=2$ nm, the bias at $c=0.05$ is $+8.6\%$ at $t/4$ and $+2.2\%$ at $t$. The constant-$D$ formula would give about 1\% at $t$, so it underestimates the effect at this composition. From $c=0.25$ upward it overestimates it: there the bias at $t$ is $0.2\%$ against a predicted $0.3\%$. The bias falls with time, so comparing anneal times can expose blur, although the effect of a fixed error in the plane also fades, as $1/\sqrt t$. Here the two times disagree by about 6\%, while noise alone scatters $D$ by 4.1\% at the later time and by more at the earlier one, where the front is steeper and holds fewer points. One pair of noisy profiles would not reliably reveal the blur.

\subsection{Changing atomic volume}

Let $V(c)$ be the volume per atom, and let $n$ count atoms per unit area, $dn=dx/V$. In the frame with no net flow of atoms, each slice $dn$ keeps its atoms in number, and
\begin{equation}
\frac{\partial c}{\partial t}=-\frac{\partial J}{\partial n},\qquad
J=-\frac{D}{V}\frac{\partial c}{\partial x}=-\frac{D}{V^2}\frac{\partial c}{\partial n}.
\end{equation}
This is (\ref{eq:fick}) with $x\to n$ and $D\to D/V^2$. The same procedure applied to $c(n)$ gives $D/V^2$, and multiplication by $V^2$ gives $D$. With rough lattice parameters of 0.543 nm for Si and 0.566 nm for Ge, varying linearly with $c$, the volume at $c=0.5$ is 1.065 times that of Si. Ignoring this shifts $D$ by roughly $+2\%$ at $c=0.05$ and $-1\%$ at $c=0.45$. The corrected analysis is within 0.08\% at the five compositions.

\section{Beside a real SiGe layer}

The diffusivities and their rise with Ge content are rough values for SiGe near 1273 K, not measured results. Real noise depends on the signal level, whereas the noise here is uniform. Two further influences can be as large as the errors above, or larger. With a rough activation energy of 4.65 eV, a furnace error of $+5$ K raises $D$ by 18\%. Strain enters here through a factor $\exp(q\epsilon/kT)$, with a rough coefficient $q=18$ eV and $\epsilon$ the size of a compressive strain. A residual strain of 0.1\% then also changes $D$ by 18\%, and the full 2.1\% misfit between the two layers by a factor of about 32. That factor is exponentially sensitive to the rough inputs: $q=14$ eV would give 15, and a misfit of 1.97\% would give 25. The example assumes complete relaxation, which in a layer this thick proceeds by dislocations. These can act as fast paths, an effect not sized here.

Strain does not always invalidate the method. In a coherent stack with a fixed in-plane lattice, strain is a function of local composition, so $D$ is still a function of $c$ and the inversion returns the strained diffusivity. If the layer relaxes during the anneal, $D$ depends on time as well, in general differently at each composition, and (\ref{eq:bm}) fails. A common time factor is harmless: for $D=f(c)g(t)$, the variable $\tau=\int_0^t g\,dt'$ restores (\ref{eq:fick}) with diffusivity $f$, and $\tau$ replaces $t$ in the result. This covers a temperature ramp if all compositions share one activation energy.

The numerical output below lists the main inputs and results.

\section*{Numbers as computed}
\begin{verbatim}
anneal: 14400 s at 1273 K, kT = 0.1097 eV
plateaus c_L = 0.5, c_R = 0.0 (Ge atomic fraction)
layers: SiGe 500 nm, Si 200 nm; solver cell 0.5 nm
input D0 = 1.00 (1e-16 cm2/s), exponent factor 6.0
input D at c_L = 20.09 (1e-16 cm2/s)
sqrt(D t): 12.0 nm at c_R, 53.8 nm at c_L
logistic test, largest relative error 9.8e-05
logistic test: c, closed-form D, recovered D (dimensionless)
  0.1  1.8060  1.8061
  0.3  1.4544  1.4546
  0.5  1.3863  1.3864
  0.7  1.4544  1.4546
  0.9  1.8060  1.8061
largest end-composition change 8.7e-12
profile mismatch t/4 vs t: scaled 5.0e-05, unscaled 0.158
noise-free: plane 500.000 nm, largest D error 0.086 %
noise 0.002 in c, bins 1 nm, window h = 0.04, draws 200
first draw: plateaus 0.49965, 0.00008; plane 500.00 nm
plane over all draws: mean 500.03 nm, scatter 0.20 nm
first draw: c, depth (nm), slope (1/nm), integral (nm)
  0.05  539.86  -0.005838  2.313
  0.15  526.75  -0.008273  5.612
  0.25  512.59  -0.005325  7.613
  0.35  490.11  -0.003508  7.844
  0.45  440.58  -0.001161  4.816
c, true D, first-draw D (1e-16 cm2/s), mean bias %, scatter %
  0.05  1.350  1.376  +0.9  4.1
  0.15  2.460  2.355  +0.1  6.7
  0.25  4.482  4.964  -1.3  5.6
  0.35  8.166  7.764  -1.2  4.0
  0.45  14.880  14.398  -1.1  2.5
scatter at c=0.35 with h = 0.02: 14.2 %
plane moved +2 nm: D changes -4.3 % at c=0.05, -18.4 % at c=0.45
constant-D blur test: sigma 5.0 nm, D 2.0, added 0.0868,
  predicted 0.0868 (1e-16 cm2/s)
blur sigma 2.0 nm, D bias at c=0.05: +8.6 % at t/4, +2.2 % at t
rough lattice parameters: Si 0.543 nm, Ge 0.566 nm
atomic volume at c_L relative to Si: 1.0649
volume change ignored: D error +2.4 % at c=0.05, -0.8 % at c=0.45
volume corrected: largest D error 0.08 %
rough activation energy 4.65 eV: +5 K changes D by +18 %
rough strain coefficient 18 eV per unit strain
strain 0.1 %: D changes by 18 %
full misfit 2.1 %: D changes by factor 32
\end{verbatim}
